How large would the stress of confined, isotropic silicon oxidation be?

Question

When silicon is oxidized, the oxide takes up about 2.27 times the volume of the silicon it consumed. Suppose that this expansion were the same in all directions, and that the wafer elastically held the oxide to the lateral size of the consumed silicon. How large would the in-plane stress be, and how would it scale with the volume ratio, the elastic constants and the film thickness? What does the much smaller stress found in planar oxides say about the direction of the expansion?

Answer

The volume ratio

Each silicon atom consumed ends up in one SiO2 unit, so the volume ratio compares the volume per atom in the crystal with the volume per unit in the glass. The cubic cell of silicon has an edge of 0.5431 nm and holds eight atoms:

V_Si = (0.5431 nm)³/8 = 0.02002 nm³.

For the oxide, the molar mass of 60.08 g/mol divided by Avogadro's number and by a density of 2.20 g/cm³ gives V_ox = 0.04535 nm³. The ratio is 2.265, and the rounded value R = 2.27 is used below.

This R compares stress-free volumes. If the free expansion is isotropic, every length grows by the same factor λ, and three equal factors must multiply to R:

λ³ = R, so λ = R^(1/3) = 1.3142.

A piece of silicon 1 nm wide would become a piece of free oxide 1.3142 nm wide. The wafer leaves it a width of 1 nm, so the oxide must be compressed.

From misfit to stress

Let x and y lie in the wafer plane and z along its normal. The oxide is treated as an isotropic, linearly elastic solid with Young modulus E and Poisson ratio ν. It does not flow, and the thick wafer does not yield in plane. Tension counts as positive. Hooke's law for the elastic strain along x is

E e_x = σ_x − ν(σ_y + σ_z).

The plane has no preferred direction, so σ_x = σ_y = σ. The outer face is free, so σ_z = 0 there. In a uniform planar film nothing varies along x or y, and force balance along z then reduces to dσ_z/dz = 0. Hence σ_z vanishes throughout the film, and

E e_x = (1 − ν)σ, or σ = M e_x, with M = E/(1 − ν).

M is called the biaxial modulus. It exceeds E because compression along y tries to widen the film along x, which the wafer also prevents. The normal strain follows from E e_z = σ_z − ν(σ_x + σ_y) = −2νσ:

e_z = −2νσ/E = −[2ν/(1 − ν)] e_x.

A film compressed in plane thus bulges outward.

The simplest estimate measures the misfit per silicon length, e_x = −(λ − 1). With S = −σ for the size of the compression,

S = [E/(1 − ν)] (R^(1/3) − 1).

Rough values for silica are E = 72 GPa and ν = 0.17. They give M = 72/0.83 = 86.75 GPa and

S = 86.75 GPa × 0.3142 = 27.3 GPa.

Minimizing the three-dimensional elastic energy numerically over the normal strain, and differentiating it with respect to the in-plane strain, also gives 27.3 GPa. This confirms the biaxial modulus, but not the use of linear elasticity at such a strain.

How the estimate scales

The stress is proportional to M. For a small volume change, R = 1 + δ, the cube root expands as 1 + δ/3, and S ≈ Mδ/3: one third of the volume change appears along each axis. At R = 2.27 the sensitivity follows from differentiation:

d ln S/d ln R = (1/3) R^(1/3)/(R^(1/3) − 1) = 1.3142/(3 × 0.3142) ≈ 1.4.

An error of 1 % in R therefore changes S by about 1.4 %. No plausible error in the oxide density removes the large stress.

The film thickness does not enter S, as long as the film is thin compared with the wafer. What grows with thickness is the force per unit width, S h_f.

The free outer face is not what sets the magnitude either. If the oxide were held in all three directions, all stresses would equal σ, Hooke's law would read E e_x = (1 − 2ν)σ, and the same misfit would give 72/0.66 × 0.3142 ≈ 34 GPa. In this linear law the free face lowers the estimate by about a fifth. In the two finite-strain models below it lowers it by about 45 %, which still leaves tens of GPa.

How far a strain of 0.3 can be trusted

Linear elasticity assumes strains much smaller than one. Here it is not even clear which length should divide the misfit. Relative to the free oxide length the compression is 1 − 1/λ = 0.2391, and the linear law gives 20.7 GPa. With the logarithmic strain ln λ = 0.2733 it gives 23.7 GPa. For small misfits the three strains agree; here they do not.

Two finite-strain models show how much the assumed elastic law matters. Both start from the energy per stress-free volume

W = (L/2)(g_x + g_y + g_z)² + G(g_x² + g_y² + g_z²),

where L and G are the Lamé constants belonging to E and ν, and g is a strain measure that reduces to the ordinary strain when small. Let the elastic stretches be a in plane and c along the normal, with a = 1/λ. Since W has the form of the linear elastic energy, its derivatives with respect to g obey Hooke's law. A free normal face therefore gives

∂W/∂g_x = M g_x and g_z = −[2ν/(1 − ν)] g_x = −0.4096 g_x.

The force on a side face that had unit area in the free state is ∂W/∂a_x, where a_x is the stretch along x alone. That face now has area ac, so the true stress is σ = (∂W/∂a_x)/(ac).

In the first model g = ln a, so ∂W/∂a_x = M ln a/a and σ = M ln a/(a²c). The normal stretch is c = exp(0.4096 × 0.2733) = 1.118, and a²c = 1.118/1.3142² = 0.648. The compression is 23.7/0.648 = 36.6 GPa.

In the second model g = (a² − 1)/2, the Green strain. Then ∂W/∂a_x = a M g_x, and σ = M g_x/c. Here g_x = (1/1.3142² − 1)/2 = −0.2105. From (c² − 1)/2 = 0.4096 × 0.2105 it follows that c = 1.083, and the compression is 86.75 × 0.2105/1.083 = 16.9 GPa.

The two models share the same small-strain constants and differ by a factor of about two. Neither is a measured law for strongly compressed silica, and their values are not bounds. In the Green model the uniform state is not even stable at this strain. A shear γ that displaces the planes normal to x along y changes W by (γ²/2)(M g_x + G a²). With G = 30.8 GPa the bracket is −18.26 + 17.81 = −0.45 GPa, so the value 16.9 GPa lies just past the point where that model would give way. Over the five estimates the largest shear stress, S/2, is 0.27 to 0.59 times G, and nothing here shows that silica could carry it elastically. What can be defended is "tens of GPa"; the figure 27 GPa belongs to one choice of strain.

The energy that would be stored

In the linear law each in-plane direction stores half the product of stress and strain, so the two together store σe_x = M e_x² per unit volume. With the strain and the volume both referred to the free oxide, the energy per SiO2 unit is

U = M(1 − 1/λ)² V_ox
= 86.75 GPa × 0.2391² × 0.04535 nm³ = 1.40 eV,

where 1 GPa nm³ = 10⁻¹⁸ J = 6.24 eV. The finite-strain models store M g_x² per free volume, which gives 1.83 eV with the logarithmic strain and 1.09 eV with the Green strain. At a growth temperature of 1273 K, k_BT is 0.110 eV, ten to seventeen times less than these values. This comparison gives no rate, because a rate depends on barriers. It does show that any rearrangement able to turn the expansion toward the free face would release a large energy.

What such a stress would do to a wafer

Film stress can be found from the bending of the wafer. Take an oxide of thickness h_f on one face of a wafer of thickness h_s, with h_f much smaller than h_s. Let z be measured from the middle of the wafer toward the film. The wafer strain is ε0 + κz, with κ the curvature, and the wafer stress is M_s(ε0 + κz), with M_s the biaxial modulus of silicon. The film carries a force −S h_f per unit width at z ≈ h_s/2.

No outside force acts, so the forces cancel. The term in κz integrates to zero over the wafer, which leaves

M_s ε0 h_s − S h_f = 0, so ε0 = S h_f/(M_s h_s).

The moments about the middle plane cancel as well. The integral of z² over the wafer is h_s³/12, so

M_s κ h_s³/12 − S h_f h_s/2 = 0, so κ = 6 S h_f/(M_s h_s²).

The positive sign means that the wafer is stretched on the film side: a compressed film makes its own side convex.

Take h_f = 100 nm, h_s = 500 µm and a rough M_s = 180 GPa, the room-temperature value for a (100) wafer; a (111) wafer has about 229 GPa, which raises every radius below by about 27 %. The headline stress gives a radius of curvature

1/κ = 180 × 10⁹ × (5 × 10⁻⁴)²/(6 × 27.3 × 10⁹ × 10⁻⁷) m = 2.75 m.

A sample of width D on a circle of radius ρ has its middle raised by ρ − √(ρ² − D²/4) ≈ D²/(8ρ), for D much smaller than ρ. With D = 50 mm the bow is 114 µm. This is about a quarter of the wafer thickness, and the stretching of the plate that the small-deflection law neglects would lower it by roughly 2 µm. Planar thermal oxides show compressive stresses of a few tenths of a GPa, as a rough size. A generous 0.5 GPa gives, for the same film, wafer and sample, a radius of 150 m and a bow of 2.1 µm. The two bows differ by the ratio of the stresses, about 55. Even the lowest of the five estimates, 16.9 GPa, is 34 times the generous measured size.

The same balance justifies treating an elastic wafer as rigid in plane. At the film the wafer stretches by ε0 + κh_s/2 = (1 + 3) S h_f/(M_s h_s). Divided by the misfit S/M, this is the fraction of stress lost:

4M h_f/(M_s h_s) = 4 × (86.75/180) × (2 × 10⁻⁴) = 0.039 %.

Solving the two-layer balance with the film thickness retained gives 0.039 % too. Elastic wafer compliance cannot explain the small measured stress. The balance says nothing about plastic yield: at the headline stress the silicon next to the film would carry 4 S h_f/h_s ≈ 22 MPa, and whether hot silicon slips under that load is not examined here. At 0.5 GPa the silicon carries only 0.4 MPa.

The direction of the expansion

The argument can now be run backward. Imagine the oxide cut free from the wafer, so that its elastic strain disappears. Relative to the silicon it replaced, let its shape be stretched by p along x and y and by n along z. This inelastic shape change includes both the reaction and any later flow. Its volume must be the free volume, so

p²n = R.

Putting the film back on the wafer compresses it by p − 1 in plane. This strain is small, so the linear law is now sound:

S_m = M(p − 1), so p − 1 = 0.5/86.75 = 0.00576.

The finite-strain model with logarithmic strain gives 0.00573 and the Green model 0.00583, so for a stress uniform through the film the choice of law hardly matters. The normal stretch is n = 2.27/1.00576² = 2.244.

Because stretches multiply, their logarithms add: ln R = 2 ln p + ln n. The in-plane share of the expansion is therefore

2 ln p/ln R ≈ 2S_m/(M ln R) = 1.4 %,

and the normal share is 98.6 %. Isotropic expansion would put two thirds in plane and one third along the normal. For small stresses the in-plane share is proportional to S_m, at about 2.8 % per GPa, so even a stress twice as large would leave 97 % of the expansion along the normal.

A second sign: thickness and density

The attached film covers the same area as the silicon it consumed, so the ratio of oxide thickness to consumed silicon thickness equals the ratio of their actual volumes. For the small stress this ratio is the inelastic normal stretch times the slight elastic bulge:

2.244 × (1 + 2 × 0.17 × 0.5/72) = 2.249.

For confined isotropic expansion it is λc, which is 1.47 in the logarithmic model and 1.42 in the Green model. An oxide 100 nm thick would then have consumed about 68 to 70 nm of silicon, instead of 44 nm. Since its mass is fixed, it would also be 1.54 to 1.60 times as dense as free silica. A density measurement could thus distinguish the two pictures without any measurement of stress.

Reaction or flow?

The small stress fixes the net shape change only as an average over the film thickness, because curvature measures the force S h_f. A layer of fully confined isotropic oxide 1.4 nm thick in the logarithmic model, or 3.0 nm thick in the Green model, under an otherwise relaxed 100 nm film would give the same 0.5 GPa, with a mean in-plane share of 1.4 % or 3.1 %. It does not say whether the oxide forms already expanded along the normal, or first expands sideways and then flows. Viscous flow can do the second. Let the inelastic strain rate be the shear part of the stress divided by 2η, with η the viscosity. The mean stress is (σ + σ + 0)/3 = 2σ/3. Subtracting it leaves σ/3 in plane and −2σ/3 along the normal, so the inelastic strains g change as

dg_x/dt = σ/(6η), dg_z/dt = −σ/(3η) = −2 dg_x/dt.

The wafer fixes the total in-plane strain, so the elastic strain changes by the opposite of dg_x/dt:

dσ/dt = −M dg_x/dt = −Mσ/(6η), so σ decays as exp(−t/τ) with τ = 6η/M.

For small strains, an expansion that starts equal to g0 along all three axes ends as zero in plane and 3g0 along the normal. Integrating the full flow equations from g0 = 0.01 gave a final normal strain of 3.000 g0. Flow removes the stress by turning the expansion toward the free face, with no change in free volume.

With a rough η = 10¹⁴ Pa s near 1273 K, τ = 6 × 10¹⁴/(86.75 × 10⁹) s = 1.9 h. A finished film would need τ ln(27.3/0.5) = 7.7 h to relax from the headline stress to 0.5 GPa in the linear law; the logarithmic and Green models give 6.7 h and 8.1 h.

A growing film is harder to relax, because fresh stressed oxide keeps forming. If it grows at a constant rate for a time t_g and each new layer starts at S0, the stress averaged over the thickness is

(1/t_g) ∫ S0 exp(−t/τ) dt from 0 to t_g = S0 (τ/t_g)[1 − exp(−t_g/τ)].

For long growth this tends to S0τ/t_g. Reaching 0.5 GPa from 27.3 GPa would take t_g ≈ 55τ, about 100 h, whereas 100 nm of dry oxide near 1273 K takes a few hours, as a rough figure. The average ignores finite strain and the thickening of each layer as it relaxes; in the logarithmic model these shorten the time to about 39τ, or 74 h. Flow at this constant viscosity would not be enough in either case. A viscosity ten times lower would not suffice either: for t_g = 3 h the linear average is still 27.3 × 0.19/3 ≈ 1.7 GPa, and at a constant growth rate reaching 0.5 GPa needs a constant viscosity some 25 to 35 times lower. Real growth slows with thickness and leaves less fresh oxide at the end. For purely parabolic growth, with thickness proportional to √t, the final rate is half the mean rate, so the long-time average is halved. The factor needed then falls to 13 to 18, and a tenfold lower viscosity leaves 0.6 to 0.9 GPa. That does not rule flow out, because the viscosity is poorly known and is expected to fall under large shear stress. The estimate leaves the mechanism open.

The example beside real oxides

The film and wafer thicknesses, the growth temperature and the elastic constants are typical of planar thermal oxidation, though rough. Real thermal oxides have densities close to that of fused silica and consume silicon equal to roughly 0.44 of their thickness, which agrees with normal expansion and not with the confined isotropic picture. The assumption that real oxides break is therefore that of isotropic expansion held elastically, and it moves the stress by a factor of about 55 for the headline estimate, and of 34 to 73 over the five estimates in this example.

A stress measured at room temperature also contains a part that has nothing to do with the volume expansion. On cooling from 1273 K to 293 K silicon shrinks more than silica. With a rough mean difference in expansion coefficients of 3.5 × 10⁻⁶ per K, the mismatch is 0.00343 and compresses the oxide by 86.75 × 0.00343 = 0.30 GPa. If the 0.5 GPa was measured at room temperature, about 0.2 GPa remains for growth, and the in-plane share falls to about 0.6 %. If it was measured at the growth temperature, no such subtraction applies. Either way the expansion is mostly normal.

Where normal expansion stops being harmless

On a flat wafer, expansion along the normal lifts the older oxide without stretching it. On a convex cylinder of radius b this is no longer so. When a thickness t of silicon is consumed, with t much smaller than b, the outer surface moves outward by (R − 1)t. Its circumference grows from 2πb to 2π[b + (R − 1)t], a hoop strain of

(R − 1)t/b = 1.27 t/b.

This strain is tensile and vanishes as b grows. It stays below the 0.00576 inferred for the planar film if t/b is below about 0.0045. At sharper convex corners the older oxide must stretch or flow. On a concave surface the older oxide is pushed to a smaller radius, and the hoop strain has the same leading size but is compressive. A low stress on flat areas does not guarantee a low stress at either kind of corner.

The numerical output below gives the inputs and the computed values.

Calculated quantities

```
INPUTS (rough typical values)
volume ratio R used: 2.27
oxide Young modulus: 72 GPa; Poisson ratio: 0.17
wafer biaxial modulus: 180 GPa
stress taken as measured: 0.5 GPa
film 100 nm; wafer 500 um; sample 50 mm
growth 1273 K; room 293 K
Si lattice constant: 0.5431 nm
oxide density: 2.20 g/cm3; molar mass 60.08 g/mol
mean expansion difference Si - oxide: 3.5e-06 1/K
oxide viscosity: 1e+14 Pa s
VOLUME AND STRAIN
volume per Si atom: 0.02002 nm3; per SiO2: 0.04535 nm3
volume ratio from these: 2.265
isotropic linear stretch: 1.3142
strain per silicon length: 0.3142
logarithmic strain: 0.2733
strain per free oxide length: 0.2391
CONFINED ISOTROPIC ESTIMATE (compressive)
oxide biaxial modulus M: 86.75 GPa
headline stress: 27.3 GPa
same by energy minimisation: 27.3 GPa
headline / measured: 55
linear law, logarithmic strain: 23.7 GPa
linear law, free oxide length: 20.7 GPa
finite strain, logarithmic model: 36.6 GPa
finite strain, Green model: 16.9 GPa
elastic energy per SiO2: 1.40 eV
k_B T at growth: 0.110 eV
WAFER CURVATURE
radius at headline stress: 2.75 m
radius at measured stress: 150 m
bow at headline stress: 114 um
bow at measured stress: 2.1 um
WHAT THE MEASURED STRESS ALLOWS
in-plane inelastic strain p - 1: 0.00576
same from finite-strain root: 0.00573
normal inelastic stretch: 2.244
in-plane share of ln R: 1.4 %
normal share of ln R: 98.6 %
oxide/consumed Si thickness, measured stress: 2.249
same, confined isotropic, log model: 1.47
same, confined isotropic, Green model: 1.42
density / free oxide density, log model: 1.54
density / free oxide density, Green model: 1.60
NEGLECTED EFFECTS
thermal mismatch strain: 0.00343
thermal mismatch stress: 0.30 GPa
stress lost to wafer compliance: 0.039 %
viscous decay time: 1.9 h
time from headline to measured stress: 7.7 h
normal strain after full flow / initial: 3.000
```
